# Radial Sternheimer Response: Boundary Conditions, Singular Channels and Occupied-Orbital Projection: verification in Python

```python
"""Radial Sternheimer equation on a logarithmic grid, Hartree atomic units.

Result under test: for a perturbation F r^k C_k0 the radial response w obeys
    (h_l' - e_a) w = -g u_a + sum_j mu_j u_j,   <u_j|w> = 0,   g = r^k,
with j running over excluded orbitals of channel l'. A bordered Numerov
matrix solves it even if e_a is an eigenvalue of h_l' (excluded orbital),
and its multipliers are mu_j = <u_j|g|u_a>.
Symbols: u = sqrt(r) y, x = ln r, h = step in x, e = orbital energy,
alpha_k = minus the second derivative of the total energy in F.
References: closed forms for hydrogen, and finite-field diagonalization
in an independent Laguerre basis.
"""
from math import exp, factorial, log, sqrt
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.sparse.linalg import spsolve
from scipy.special import eval_genlaguerre, lpmv


class LogGrid:
    def __init__(self, potential, r_min, r_max, n, regular=True):
        self.potential, self.r_max, self.n = potential, r_max, n
        self.regular = regular          # False: y = 0 at the inner ghost point
        self.h = log(r_max / r_min) / n  # outer ghost point lies at r_max
        self.r = r_min * np.exp(self.h * np.arange(n))
        self.numerov = sparse.diags([1 / 12, 10 / 12, 1 / 12], [-1, 0, 1],
                                    shape=(n, n), format="csr")

    def inner(self, f, g):
        return self.h * np.sum(self.r**2 * f * g)

    def load(self, f):
        return 2 * self.h**2 * (self.numerov @ (self.r**2 * f))

    def solve(self, l, energy, source, excluded=()):
        """Response y and multipliers for source = g*y_a in channel l."""
        lam, h, n = l + 0.5, self.h, self.n
        q = lam**2 + 2 * self.r**2 * (self.potential(self.r) - energy)
        main = -2.0 * np.ones(n)
        if self.regular:                # y proportional to r^(l+1/2)
            main[0] += exp(-lam * h) * (1 - h**2 * lam**2 / 12)
        side = np.ones(n - 1)
        matrix = sparse.diags([side, main, side], [-1, 0, 1], format="csr")
        matrix = matrix - h**2 * (self.numerov @ sparse.diags(q))
        rhs = self.load(source)
        if len(excluded):
            cols = np.array([self.load(y) for y in excluded]).T
            rows = np.array([h * self.r**2 * y for y in excluded])
            matrix = sparse.bmat([[matrix, sparse.csr_matrix(cols)],
                                  [sparse.csr_matrix(rows), None]])
            rhs = np.concatenate([rhs, np.zeros(len(excluded))])
        full = spsolve(sparse.csc_matrix(matrix), rhs, permc_spec="NATURAL")
        return full[:n], full[n:]

    def orbital(self, l, index):
        """Bound state number index (from 0) of channel l: energy and y."""
        m = 4000                        # crude linear grid for the first guess
        d = self.r_max / m
        x = d * np.arange(1, m)
        diag = 1 / d**2 + l * (l + 1) / (2 * x**2) + self.potential(x)
        val, vec = eigh_tridiagonal(diag, -0.5 / d**2 * np.ones(m - 2),
                                    select="i", select_range=(index, index))
        energy = val[0]
        y = np.interp(self.r, np.append(0, x), np.append(0, vec[:, 0]))
        y = y / np.sqrt(self.r)
        y /= sqrt(self.inner(y, y))
        for _ in range(5):              # inverse iteration
            new, _mu = self.solve(l, energy, y)
            energy -= 1 / self.inner(y, new)
            y = new / sqrt(self.inner(new, new))
        return energy, y * np.sign(y[0])


def angular(l1, l2, m, k):
    """<l1 m|C_k0|l2 m> by quadrature over cos(theta)."""
    t, w = np.polynomial.legendre.leggauss(20)
    m = abs(m)

    def theta(l):
        norm = (2 * l + 1) / 2 * factorial(l - m) / factorial(l + m)
        return sqrt(norm) * lpmv(m, l, t)
    return float(np.sum(w * theta(l1) * theta(l2) * lpmv(0, k, t)))


def shell_weight(l1, l2, k):
    low = min(l1, l2)
    return sum(angular(l1, l2, m, k)**2 for m in range(-low, low + 1))


def basis_matrices(potential, lam, size, k, m, l_max=3):
    """Field-free and field matrices in an orthonormal Laguerre basis."""
    t, w = np.polynomial.legendre.leggauss(400)
    span = 120 / lam
    x, w = span * (t + 1) / 2, span * w / 2
    ls = list(range(m, l_max + 1))
    functions, dim = [], size * len(ls)
    h0, field = np.zeros((dim, dim)), np.zeros((dim, dim))
    for i, l in enumerate(ls):
        phi, dphi = [], []
        for n in range(size):
            norm = sqrt((2 * lam)**(2 * l + 3)
                        * factorial(n) / factorial(n + 2 * l + 2))
            env = norm * x**(l + 1) * np.exp(-lam * x)
            f = env * eval_genlaguerre(n, 2 * l + 2, 2 * lam * x)
            df = ((l + 1) / x - lam) * f
            if n > 0:
                df -= 2 * lam * env * eval_genlaguerre(
                    n - 1, 2 * l + 3, 2 * lam * x)
            phi.append(f)
            dphi.append(df)
        phi, dphi = np.array(phi), np.array(dphi)
        assert np.allclose((phi * w) @ phi.T, np.eye(size), atol=1e-9)
        v = l * (l + 1) / (2 * x**2) + potential(x)
        s = slice(i * size, (i + 1) * size)
        h0[s, s] = 0.5 * (dphi * w) @ dphi.T + (phi * w * v) @ phi.T
        functions.append(phi)
    for i, l1 in enumerate(ls):
        for j, l2 in enumerate(ls):
            block = (functions[i] * w * x**k) @ functions[j].T
            field[i * size:(i + 1) * size, j * size:(j + 1) * size] = (
                angular(l1, l2, m, k) * block)
    return h0, field


def levels(matrices, strength):
    return np.linalg.eigvalsh(matrices[0] + strength * matrices[1])


# ---- angular weights --------------------------------------------------
for l in range(4):
    assert abs(shell_weight(l, l + 1, 1) - (l + 1) / 3) < 1e-12
quad_weights = [shell_weight(0, 2, 2), shell_weight(1, 1, 2),
                shell_weight(1, 3, 2)]
assert np.allclose(quad_weights, [1 / 5, 6 / 25, 9 / 25], atol=1e-12)
print("k=2 weights s-d, p-p, p-f: %.4f %.4f %.4f" % tuple(quad_weights))


# ---- hydrogen 1s: closed form, order, boundary conditions -------------
def coulomb(r):
    return -1 / r


def hydrogen_1s(n, r_min=1e-6, r_max=60.0, regular=True):
    grid = LogGrid(coulomb, r_min, r_max, n, regular)
    e, y = grid.orbital(0, 0)
    w, _ = grid.solve(1, e, grid.r * y)
    alpha = -2 * shell_weight(0, 1, 1) * grid.inner(grid.r * y, w)
    return grid, e, alpha, w


grid, e1s, alpha_h, w = hydrogen_1s(1800)
r = grid.r
exact_w = -(r + r**2 / 2) * 2 * r * np.exp(-r)
w_error = np.max(np.abs(np.sqrt(r) * w - exact_w))
assert abs(e1s + 0.5) < 1e-7 and abs(alpha_h - 4.5) < 1e-6
assert w_error < 1e-6
print("H grid: %d points, step h = %.5f" % (grid.n, grid.h))
print("H grid: r_min = 1e-6 bohr, r_max = %.0f bohr" % grid.r_max)
print("H 1s energy: %.9f hartree" % e1s)
print("H 1s dipole polarizability: %.8f bohr^3" % alpha_h)
print("H 1s largest error of w (F=1): %.1e a.u." % w_error)
errors = [abs(hydrogen_1s(n)[2] - 4.5) for n in (448, 896)]
ratio = errors[0] / errors[1]
assert 12 < ratio < 20
print("H alpha error, 448 points: %.2e bohr^3" % errors[0])
print("H alpha error, 896 points: %.2e bohr^3" % errors[1])
print("error ratio on halving h: %.2f" % ratio)
err_reg = abs(hydrogen_1s(1800, r_min=1e-3)[2] - 4.5)
err_zero = abs(hydrogen_1s(1800, r_min=1e-3, regular=False)[2] - 4.5)
assert err_zero > 100 * err_reg
print("r_min=1e-3 bohr, power-law start: alpha error %.1e bohr^3" % err_reg)
print("r_min=1e-3 bohr, zero start: alpha error %.1e bohr^3" % err_zero)
_, e_box, alpha_box, _ = hydrogen_1s(1800, r_max=10.0)
assert abs(alpha_box - 4.5) / 4.5 > 10 * abs(e_box + 0.5) / 0.5
print("r_max=10 bohr: energy error %.1e hartree" % (e_box + 0.5))
print("r_max=10 bohr: alpha error %.1e bohr^3" % (alpha_box - 4.5))

# ---- singular same-l case: hydrogen 2s, change of nuclear charge ------
grid = LogGrid(coulomb, 1e-6, 80.0, 1800)
r = grid.r
e2s, y2s = grid.orbital(0, 1)
e2p, y2p = grid.orbital(1, 0)
w, mu = grid.solve(0, e2s, -y2s / r, [y2s])
second = grid.inner(-y2s / r, w)
exact_w = np.exp(-r / 2) * (1.5 * r - 1.75 * r**2 + 0.25 * r**3) / sqrt(2)
w_error = np.max(np.abs(np.sqrt(r) * w - exact_w))
assert abs(mu[0] + 0.25) < 1e-6 and abs(second + 0.125) < 1e-6
assert w_error < 1e-5
print("H 2s, g=-1/r: multiplier %.8f hartree" % mu[0])
print("H 2s, g=-1/r: second-order energy %.8f hartree" % second)
print("H 2s, g=-1/r: largest error of w %.1e a.u." % w_error)

# ---- accidental degeneracy: hydrogen n=2 in a dipole field ------------
w_sp, mu = grid.solve(1, e2s, r * y2s, [y2p])
w_ps, _ = grid.solve(0, e2p, r * y2p, [y2s])
w_pd, _ = grid.solve(2, e2p, r * y2p)
stark = 0.5 * (angular(0, 1, 0, 1)**2 * grid.inner(r * y2s, w_sp)
               + angular(1, 0, 0, 1)**2 * grid.inner(r * y2p, w_ps)
               + angular(1, 2, 0, 1)**2 * grid.inner(r * y2p, w_pd))
mats = basis_matrices(coulomb, 0.5, 14, 1, 0)


def pair_coefficient(f):
    return (np.mean(levels(mats, f)[1:3])
            - np.mean(levels(mats, 0.0)[1:3])) / f**2


stark_ref = (4 * pair_coefficient(1e-4) - pair_coefficient(2e-4)) / 3
slope_ref = (levels(mats, 1e-4)[2] - levels(mats, 1e-4)[1]) / 2e-4
slope = abs(mu[0] * angular(0, 1, 0, 1))
assert abs(stark / stark_ref - 1) < 1e-4
assert abs(slope / slope_ref - 1) < 1e-4
print("H <2p|r|2s> from multiplier: %.7f bohr" % mu[0])
print("H n=2 linear Stark slope: %.7f a.u." % slope)
print("H n=2, m=0 mean F^2 coefficient, grid: %.5f a.u." % stark)
print("same from finite fields: %.5f a.u." % stark_ref)


# ---- closed-shell model with ten electrons ----------------------------
def screened(r):
    return -(1 + 9 * np.exp(-2 * r)) / r


grid = LogGrid(screened, 1e-6, 25.0, 1800)
r = grid.r
orbitals = {}
for name, l, index in (("1s", 0, 0), ("2s", 0, 1), ("2p", 1, 0)):
    orbitals[name] = (l,) + grid.orbital(l, index)
    print("model e(%s): %.6f hartree" % (name, orbitals[name][1]))


def channel(name, l_out, k, excluded):
    """Polarizability share, radial sum <u|r^k|w>, multipliers, w."""
    l, e, y = orbitals[name]
    w, mu = grid.solve(l_out, e, r**k * y, [orbitals[b][2] for b in excluded])
    radial = grid.inner(r**k * y, w)
    return -4 * shell_weight(l, l_out, k) * radial, radial, mu, w


dipole = [("1s", 1, ["2p"]), ("2s", 1, ["2p"]),
          ("2p", 0, ["1s", "2s"]), ("2p", 2, [])]
total_projected = total_free = 0.0
print("dipole shares in bohr^3: projected, unprojected")
for name, l_out, excluded in dipole:
    share, radial, mu, w = channel(name, l_out, 1, excluded)
    free, radial_free, _, _ = channel(name, l_out, 1, [])
    l, e, y = orbitals[name]
    removed = 0.0
    for b, value in zip(excluded, mu):
        direct = grid.inner(orbitals[b][2], r * y)
        assert abs(value - direct) < 1e-6
        assert abs(grid.inner(orbitals[b][2], w)) < 1e-9
        removed += direct**2 / (e - orbitals[b][1])
        print("  <%s|r|%s> = %.6f bohr" % (b, name, value))
    assert abs(radial_free - radial - removed) < 1e-6
    print("  %s -> %s: %.6f  %.6f" % (name, "spdf"[l_out], share, free))
    total_projected += share
    total_free += free
assert abs(total_projected - total_free) < 1e-6
print("dipole total, projected: %.6f bohr^3" % total_projected)
print("dipole total, unprojected: %.6f bohr^3" % total_free)

total_quad = 0.0
for name, l_out, excluded in [("1s", 2, []), ("2s", 2, []),
                              ("2p", 1, ["2p"]), ("2p", 3, [])]:
    share, _, mu, w = channel(name, l_out, 2, excluded)
    total_quad += share
    print("quadrupole %s -> %s: %.6f bohr^5" % (name, "spdf"[l_out], share))
    if excluded:
        mean_r2 = mu[0]
        y = orbitals[name][2]
        assert abs(mean_r2 - grid.inner(y, r**2 * y)) < 1e-6
        assert abs(grid.inner(y, w)) < 1e-9
print("quadrupole total: %.6f bohr^5" % total_quad)
print("2p <r^2> from multiplier: %.6f bohr^2" % mean_r2)

# without projection the same-l response diverges as 1/eta
l, e, y = orbitals["2p"]
for eta in (1e-2, 1e-4):
    w, _ = grid.solve(1, e + eta, r**2 * y)
    overlap = grid.inner(y, w)
    assert abs(overlap * eta / mean_r2 - 1) < 1e-4
    print("no projection, eta=%.0e hartree: <u|w> = %.3f a.u."
          % (eta, overlap))

# ---- independent reference: total energy in a finite field ------------
references = []
for k, f in ((1, 5e-3), (2, 1e-3)):
    m0 = basis_matrices(screened, 4.0, 30, k, 0)
    m1 = basis_matrices(screened, 4.0, 30, k, 1)

    def total_energy(strength):
        return (2 * np.sum(levels(m0, strength)[:3])
                + 4 * levels(m1, strength)[0])

    def curvature(s):
        return -(total_energy(s) + total_energy(-s)
                 - 2 * total_energy(0.0)) / s**2
    references.append((4 * curvature(f) - curvature(2 * f)) / 3)
basis_levels = levels(m0, 0.0)[:3]
grid_levels = sorted(orbitals[name][1] for name in orbitals)
assert np.allclose(basis_levels, grid_levels, rtol=0, atol=2e-6)
# tolerance set by rounding of energy differences divided by F^2
assert abs(total_projected / references[0] - 1) < 1e-4
assert abs(total_quad / references[1] - 1) < 1e-4
print("finite-field dipole: %.6f bohr^3" % references[0])
print("finite-field quadrupole: %.5f bohr^5" % references[1])
bohr = physical_constants["Bohr radius"][0] * 1e10
print("dipole total: %.6f angstrom^3" % (total_projected * bohr**3))
print("verified")
```

It prints:

```
k=2 weights s-d, p-p, p-f: 0.2000 0.2400 0.3600
H grid: 1800 points, step h = 0.00995
H grid: r_min = 1e-6 bohr, r_max = 60 bohr
H 1s energy: -0.500000000 hartree
H 1s dipole polarizability: 4.50000000 bohr^3
H 1s largest error of w (F=1): 1.5e-09 a.u.
H alpha error, 448 points: 6.00e-07 bohr^3
H alpha error, 896 points: 3.74e-08 bohr^3
error ratio on halving h: 16.03
r_min=1e-3 bohr, power-law start: alpha error 6.2e-05 bohr^3
r_min=1e-3 bohr, zero start: alpha error 6.1e-02 bohr^3
r_max=10 bohr: energy error 7.4e-07 hartree
r_max=10 bohr: alpha error -3.2e-03 bohr^3
H 2s, g=-1/r: multiplier -0.25000000 hartree
H 2s, g=-1/r: second-order energy -0.12500000 hartree
H 2s, g=-1/r: largest error of w 2.6e-09 a.u.
H <2p|r|2s> from multiplier: -5.1961524 bohr
H n=2 linear Stark slope: 3.0000000 a.u.
H n=2, m=0 mean F^2 coefficient, grid: -84.00000 a.u.
same from finite fields: -84.00000 a.u.
model e(1s): -34.409325 hartree
model e(2s): -2.246615 hartree
model e(2p): -1.483396 hartree
dipole shares in bohr^3: projected, unprojected
  <2p|r|1s> = 0.104149 bohr
  1s -> p: 0.000598  0.001037
  <2p|r|2s> = -0.752795 bohr
  2s -> p: 0.067477  1.057497
  <1s|r|2p> = 0.104149 bohr
  <2s|r|2p> = -0.752795 bohr
  2p -> s: 0.094243  -0.896216
  2p -> d: 0.663697  0.663697
dipole total, projected: 0.826015 bohr^3
dipole total, unprojected: 0.826015 bohr^3
quadrupole 1s -> d: 0.000039 bohr^5
quadrupole 2s -> d: 0.279121 bohr^5
quadrupole 2p -> p: 0.370991 bohr^5
quadrupole 2p -> f: 0.519001 bohr^5
quadrupole total: 1.169151 bohr^5
2p <r^2> from multiplier: 0.703604 bohr^2
no projection, eta=1e-02 hartree: <u|w> = 70.360 a.u.
no projection, eta=1e-04 hartree: <u|w> = 7036.038 a.u.
finite-field dipole: 0.826015 bohr^3
finite-field quadrupole: 1.16915 bohr^5
dipole total: 0.122403 angstrom^3
verified
```
